# Longitudinal and Transverse Diffusion Under Constant-Rate Thermal Resetting: a program that tests the result

```python
"""
Result under test: carriers accelerated at a along z and reset at constant rate
1/tau to a Maxwellian of variance sigma^2 per component have
    D_L = tau*(sigma^2 + v_d^2),  D_T = tau*sigma^2,  v_d = a*tau.
D_L and D_T are diffusivities along and across the force; sigma^2 = kB*T/m.
Dimensionless tests use sigma = tau = 1. The example uses rough GaN values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

rng = np.random.default_rng(71423)


def simulate(duration, accel, carriers=200000, regular=False):
    """Follow resets explicitly; columns are transverse and longitudinal."""
    period = 2.0
    velocity = rng.normal(size=(carriers, 2))
    if regular:
        age = period * rng.random(carriers)
        wait = period - age
    else:
        age = rng.exponential(size=carriers)
        wait = rng.exponential(size=carriers)
    velocity[:, 1] += accel * age
    initial = velocity.copy()
    position = np.zeros_like(velocity)
    left = np.full(carriers, float(duration))
    while np.any(left > 1e-12):
        step = np.minimum(wait, left)
        position += velocity * step[:, None]
        position[:, 1] += accel * step**2 / 2
        velocity[:, 1] += accel * step
        left -= step
        reset = np.flatnonzero(left > 1e-12)
        velocity[reset] = rng.normal(size=(len(reset), 2))
        if regular:
            wait[reset] = period
        else:
            wait[reset] = rng.exponential(size=len(reset))
    return initial, velocity, position


# Direct trajectory tests at a drift speed larger than the thermal spread.
test_accel = 1.5
duration = 20.0
v_start, v_end, displacement = simulate(duration, test_accel)
memory_time = duration - (1 - np.exp(-duration))
mc_DT, mc_DL = displacement.var(axis=0) / (2 * memory_time)
expected_DL = 1 + test_accel**2
assert abs(mc_DL / expected_DL - 1) < 0.025
assert abs(mc_DT - 1) < 0.025
assert abs(displacement[:, 1].mean() / duration - test_accel) < 0.01
assert abs(v_end[:, 1].var() / expected_DL - 1) < 0.03
assert abs(np.mean(v_end[:, 1]**2) / (1 + 2*test_accel**2) - 1) < 0.03
cross = np.cov(displacement.T)[0, 1] / (2 * memory_time)
assert abs(cross) < 0.03

v_start, v_end, short_path = simulate(1.0, test_accel)
correlation_L = np.cov(v_start[:, 1], v_end[:, 1])[0, 1]
correlation_T = np.cov(v_start[:, 0], v_end[:, 0])[0, 1]
assert abs(correlation_L / (expected_DL * np.exp(-1)) - 1) < 0.07
assert abs(correlation_T / np.exp(-1) - 1) < 0.05
short_variance = short_path[:, 1].var()
assert abs(short_variance / (2 * expected_DL * np.exp(-1)) - 1) < 0.03

# Same mean drift and transverse diffusion, but no random flight durations.
_, _, regular_path = simulate(duration, test_accel, regular=True)
regular_var = regular_path.var(axis=0)
regular_excess = (regular_var[1] - regular_var[0]) / (2 * duration)
regular_DT = regular_var[0] / (2 * duration)
assert abs(regular_path[:, 1].mean() / duration - test_accel) < 0.01
assert abs(regular_excess) < 0.03 * test_accel**2
assert abs(regular_DT - 1) < 0.04  # includes finite-time end intervals

# Decay rates of density modes, obtained from numerical roots.
mp.mp.dps = 25


def mode_root(k, accel):
    def condition(rate):
        integrand = lambda s: mp.exp(
            -s * (1 + rate) - k*k*s*s/2 - mp.j*k*accel*s*s/2)
        return mp.quad(integrand, [0, 5, 15, 35, 80]) - 1
    return mp.findroot(condition, -mp.j * k * accel)


def mode_diffusivity(accel):
    k = mp.mpf('0.004')
    coarse = -mp.re(mode_root(k, accel)) / k**2
    fine = -mp.re(mode_root(k/2, accel)) / (k/2)**2
    return float((4*fine - coarse) / 3)


mode_DL = mode_diffusivity(mp.mpf('1.5'))
mode_DT = mode_diffusivity(mp.mpf(0))
mode_drift = float(-mp.im(mode_root(mp.mpf('0.002'), 1.5)) / mp.mpf('0.002'))
assert abs(mode_DL / expected_DL - 1) < 2e-3
assert abs(mode_DT - 1) < 1e-3
assert abs(mode_drift / test_accel - 1) < 1e-3

# Example inputs: rough typical values, SI internally.
q, kB, hbar = const.e, const.k, const.hbar
mass_ratio, tau, temperature, field = 0.2, 1e-13, 300.0, 1e6
mass = mass_ratio * const.m_e
length, packet_density = 1e-6, 1e19
sigma2 = kB * temperature / mass
mobility = q * tau / mass
drift = mobility * field
DT = tau * sigma2
DL = tau * (sigma2 + drift**2)
drift_ratio = drift / np.sqrt(sigma2)
thermal_eV = kB * temperature / q
mean_energy = 1.5 * thermal_eV + mass * drift**2 / q
double_field = np.sqrt(sigma2) / mobility
transit = length / drift
spread_time = transit - tau * (1 - np.exp(-transit / tau))
width_L = np.sqrt(2 * DL * spread_time)
width_T = np.sqrt(2 * DT * spread_time)

# Common midpoint grid for velocity and transverse energy, both thermal units.
uz = -6 + 12 * (np.arange(240) + 0.5) / 240
perp_energy = (np.arange(100) + 0.5) * 0.14


def flight_transport(accel, extra_rate, threshold):
    """Return drift, D_L, D_T with extra resetting above an energy threshold."""
    node, weight = np.polynomial.legendre.leggauss(400)
    y = (node + 1) / 2
    s = 30 * y**2
    ds = 30 * y * weight
    u = uz[:, None]
    v = u + accel * s
    x = u * s + accel * s**2 / 2
    total = np.zeros(6)
    for energy in perp_energy:
        edge = np.sqrt(max(0, 2 * (threshold - energy)))
        above = lambda speed: np.sign(speed) * np.maximum(abs(speed)-edge, 0)
        time_above = (above(v) - above(u)) / accel
        survival = np.exp(-s - extra_rate * time_above) * ds
        start_energy = energy + uz**2 / 2
        start = np.exp(-start_energy)
        start *= 1 + extra_rate * (start_energy > threshold)
        s2 = start @ (survival @ (2*s))
        total += np.array([
            start @ survival.sum(axis=1),
            start @ (survival * v).sum(axis=1),
            s2,
            start @ (survival * (x + v*s)).sum(axis=1),
            start @ (2 * survival * x * v).sum(axis=1),
            energy * s2])
    time, path, time2, path_time, path2, transverse2 = total
    speed = path / time
    longitudinal = (path2 - 2*speed*path_time + speed**2*time2) / (2*time)
    return speed, longitudinal, transverse2 / (2*time)


phonon_eV, emission_time = 0.092, 1e-14
threshold = phonon_eV / thermal_eV
extra_rate = tau / emission_time
constant_rate = flight_transport(drift_ratio, 0.0, threshold)
assert abs(constant_rate[0] / drift_ratio - 1) < 2e-3
assert abs(constant_rate[1] / (1 + drift_ratio**2) - 1) < 3e-3
assert abs(constant_rate[2] - 1) < 3e-3
probe = flight_transport(drift_ratio, extra_rate, threshold)
probe_zero = flight_transport(0.02, extra_rate, threshold)
assert abs(probe_zero[1] / probe_zero[2] - 1) < 0.03

sample = rng.normal(size=(500000, 3))
sample[:, 2] += drift_ratio * rng.exponential(size=500000)
fraction_above = np.mean(np.sum(sample**2, axis=1) / 2 > threshold)


def nonparabolic_transport(beta):
    """Integrate displacement using energy gained divided by force."""
    s, ws = np.polynomial.laguerre.laggauss(40)
    kz = uz[:, None, None]
    kinetic = perp_energy[None, :, None]
    band = lambda g: 2*g / (1 + np.sqrt(1 + 4*beta*g))
    start = band(kinetic + kz**2/2)
    path = (band(kinetic + (kz + drift_ratio*s)**2/2) - start) / drift_ratio
    weight = np.exp(-start) * ws
    weight /= weight.sum()
    speed = np.sum(weight * path)
    return speed, np.sum(weight * (path - speed*s)**2) / 2


parabolic_limit = nonparabolic_transport(0.0)
assert abs(parabolic_limit[1] / (1 + drift_ratio**2) - 1) < 3e-3
alpha_eV = 0.2
bent_band = nonparabolic_transport(alpha_eV * thermal_eV)


def model_DL(m, temp, relaxation):
    return relaxation * (kB*temp/m + (q*field*relaxation/m)**2)


heavy_DL = model_DL(1.1*mass, temperature, tau)
hot_DL = model_DL(mass, 450.0, tau)
hot_short_DL = model_DL(mass, 450.0, tau/2)
state_density = 2 * (mass*kB*temperature/(2*np.pi*hbar**2))**1.5
permittivity = 9 * const.epsilon_0
field_change = q * packet_density * length / permittivity
dielectric_time = permittivity / (q * packet_density * mobility)
trap_density, capture_area = 1e22, 1e-19
thermal_speed = np.sqrt(8*kB*temperature/(np.pi*mass))
capture_time = 1 / (trap_density * capture_area * thermal_speed)
breakdown_field = 3e8


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Test drift / thermal spread", test_accel, "(ratio)")
show("Simulated D_L / (tau sigma^2)", mc_DL, "(ratio)")
show("Formula D_L / (tau sigma^2)", expected_DL, "(ratio)")
show("Simulated D_T / (tau sigma^2)", mc_DT, "(ratio)")
show("Mode-root D_L / (tau sigma^2)", mode_DL, "(ratio)", 6)
show("Mode-root D_T / (tau sigma^2)", mode_DT, "(ratio)", 6)
show("Regular-reset excess / (tau sigma^2)", regular_excess, "(ratio)", 2)
show("Effective mass", mass_ratio, "electron masses")
show("Relaxation time", tau*1e12, "ps")
show("Lattice temperature", temperature, "K")
show("Field", field/1e8, "MV/cm")
show("Thermal energy kB T", thermal_eV*1e3, "meV")
show("Thermal velocity spread sigma", np.sqrt(sigma2)*100, "cm/s")
show("Mobility", mobility*1e4, "cm2/Vs")
show("Drift velocity", drift*100, "cm/s")
show("Thermal variance", sigma2*1e4, "cm2/s2")
show("Drift velocity squared", drift**2*1e4, "cm2/s2")
show("Transverse diffusivity", DT*1e4, "cm2/s")
show("Longitudinal diffusivity", DL*1e4, "cm2/s")
show("D_L / D_T", DL/DT, "(ratio)")
show("Mean carrier energy", mean_energy*1e3, "meV")
show("Field for D_L = 2 D_T", double_field/1e8, "MV/cm")
show("Transit length", length*1e6, "um")
show("Transit time", transit*1e12, "ps")
show("Longitudinal rms packet width", width_L*1e9, "nm")
show("Transverse rms packet width", width_T*1e9, "nm")
show("Rough optical phonon energy", phonon_eV*1e3, "meV")
show("Rough emission time", emission_time*1e15, "fs")
show("Fraction above phonon energy", fraction_above*100, "%", 3)
show("Emission probe drift velocity", probe[0]*np.sqrt(sigma2)*100, "cm/s", 3)
show("Emission probe D_L", probe[1]*DT*1e4, "cm2/s", 3)
show("Emission probe D_T", probe[2]*DT*1e4, "cm2/s", 3)
show("Emission probe near-zero-field D", probe_zero[2]*DT*1e4, "cm2/s", 3)
show("Rough nonparabolicity", alpha_eV, "1/eV")
show("Nonparabolic D_L", bent_band[1]*DT*1e4, "cm2/s", 3)
show("D_L with mass raised 10%", heavy_DL*1e4, "cm2/s", 3)
show("D_L at 450 K, same tau", hot_DL*1e4, "cm2/s", 3)
show("D_L at 450 K, tau halved", hot_short_DL*1e4, "cm2/s", 3)
show("Packet density", packet_density/1e6, "cm^-3")
show("Density / band state density", packet_density/state_density, "(ratio)", 2)
show("Collisional width / kB T", hbar/(tau*kB*temperature), "(ratio)", 2)
show("Space-charge field change / field", field_change/field*100, "%", 2)
show("Dielectric relaxation time", dielectric_time*1e12, "ps", 3)
show("Assumed trap density", trap_density/1e6, "cm^-3")
show("Assumed capture cross-section", capture_area*1e4, "cm2")
show("Trap capture time", capture_time*1e12, "ps", 2)
show("Rough breakdown field", breakdown_field/1e8, "MV/cm")
show("Field / breakdown field", field/breakdown_field*100, "%", 2)
print("success")
```

Running it gives:

```
Test drift / thermal spread: 1.5 (ratio)
Simulated D_L / (tau sigma^2): 3.259 (ratio)
Formula D_L / (tau sigma^2): 3.25 (ratio)
Simulated D_T / (tau sigma^2): 0.9986 (ratio)
Mode-root D_L / (tau sigma^2): 3.25 (ratio)
Mode-root D_T / (tau sigma^2): 1 (ratio)
Regular-reset excess / (tau sigma^2): -0.0032 (ratio)
Effective mass: 0.2 electron masses
Relaxation time: 0.1 ps
Lattice temperature: 300 K
Field: 0.01 MV/cm
Thermal energy kB T: 25.85 meV
Thermal velocity spread sigma: 1.508e+07 cm/s
Mobility: 879.4 cm2/Vs
Drift velocity: 8.794e+06 cm/s
Thermal variance: 2.273e+14 cm2/s2
Drift velocity squared: 7.734e+13 cm2/s2
Transverse diffusivity: 22.73 cm2/s
Longitudinal diffusivity: 30.47 cm2/s
D_L / D_T: 1.34 (ratio)
Mean carrier energy: 47.57 meV
Field for D_L = 2 D_T: 0.01715 MV/cm
Transit length: 1 um
Transit time: 11.37 ps
Longitudinal rms packet width: 262.1 nm
Transverse rms packet width: 226.4 nm
Rough optical phonon energy: 92 meV
Rough emission time: 10 fs
Fraction above phonon energy: 12.2 %
Emission probe drift velocity: 5.78e+06 cm/s
Emission probe D_L: 14.3 cm2/s
Emission probe D_T: 15.6 cm2/s
Emission probe near-zero-field D: 18.4 cm2/s
Rough nonparabolicity: 0.2 1/eV
Nonparabolic D_L: 28.2 cm2/s
D_L with mass raised 10%: 27.1 cm2/s
D_L at 450 K, same tau: 41.8 cm2/s
D_L at 450 K, tau halved: 18 cm2/s
Packet density: 1e+13 cm^-3
Density / band state density: 4.5e-06 (ratio)
Collisional width / kB T: 0.25 (ratio)
Space-charge field change / field: 2 %
Dielectric relaxation time: 566 ps
Assumed trap density: 1e+16 cm^-3
Assumed capture cross-section: 1e-15 cm2
Trap capture time: 4.2e+03 ps
Rough breakdown field: 3 MV/cm
Field / breakdown field: 0.33 %
success
```
